# Gaussian Light in Lossy Photonic Circuits: Covariance Propagation and Physicality Tests: verification in Python

```python
# Result under test: a passive lossy circuit maps a Gaussian covariance matrix by
#   V -> X V X^T + I - X X^T,
# and V is physical exactly when V + i Omega >= 0. If the lowest eigenvalue is
# -delta < 0, delta is the spectral-norm distance to the physical matrices.
# Symbols: R=(x1..xn,p1..pn), x=a+a^dagger, p=-i(a-a^dagger), vacuum V=I;
# T = amplitude transfer matrix, X = its real form, nu = symplectic eigenvalues,
# Delta_k = symplectic invariants, e_k = symmetric polynomials of nu^2-1.
import numpy as np
from itertools import combinations
from math import comb, factorial
from scipy.linalg import expm
from scipy.constants import h, c, k as k_boltzmann

rng = np.random.default_rng(7)


def omega(n):
    return np.kron(np.array([[0.0, 1.0], [-1.0, 0.0]]), np.eye(n))


def real_form(T):
    return np.block([[T.real, -T.imag], [T.imag, T.real]])


def lowest(V):
    return np.linalg.eigvalsh(V + 1j * omega(len(V) // 2))[0]


def symplectic_values(V):
    n = len(V) // 2
    L = np.linalg.cholesky(V)
    return np.linalg.eigvalsh(1j * L.T @ omega(n) @ L)[n:]


def invariants(V):
    n = len(V) // 2
    M = omega(n) @ V
    delta = [1.0]
    for k in range(1, n + 1):
        delta.append(sum(np.linalg.det(M[np.ix_(s, s)])
                         for s in combinations(range(2 * n), 2 * k)))
    e = [sum((-1) ** (k - j) * comb(n - j, k - j) * delta[j]
             for j in range(k + 1)) for k in range(1, n + 1)]
    return np.array(delta[1:]), np.array(e)


def coupler(n, i, j, theta, phi):
    T = np.eye(n, dtype=complex)
    T[i, i] = T[j, j] = np.cos(theta)
    T[i, j] = np.exp(1j * phi) * np.sin(theta)
    T[j, i] = -np.exp(-1j * phi) * np.sin(theta)
    return T


def propagate(V, layers, noise="correct", dtype=np.float64):
    """Return V and a conservative first-order rounding budget (n >= 2)."""
    m = len(V)
    unit = np.finfo(dtype).eps / 2
    V = V.astype(dtype)
    one = np.eye(m, dtype=dtype)
    budget = unit * np.linalg.norm(V)
    for T in layers:
        budget += 6 * m ** 1.5 * unit * np.linalg.norm(V)
        X = real_form(T).astype(dtype)
        if noise == "correct":
            Y = one - X @ X.T
        elif noise == "omitted":
            Y = 0 * one
        else:  # fault: amplitude instead of power transmission in the noise
            Y = one - np.diag(np.sqrt(np.diag(X @ X.T)))
        V = X @ V @ X.T + Y
        V = (V + V.T) / 2
    # allowance for the double-precision eigenvalue solver
    budget += 6 * m ** 1.5 * 2.0 ** -53 * (np.linalg.norm(V) + np.sqrt(m))
    return V.astype(float), float(budget)


def verdict(V, budget):
    value = lowest(V)
    if value < -budget:
        return "unphysical"
    return "physical" if value > budget else "undecided (boundary)"


def random_symplectic(n, size):
    H = rng.normal(size=(2 * n, 2 * n)) * size
    return expm(omega(n) @ (H + H.T) / 2)


# ---- Fock-space test of the map, with photon loss as explicit Kraus operators
N = 20
a = np.diag(np.sqrt(np.arange(1, N)), 1)
identity = np.eye(N)


def squeezed_fock(r):
    state = np.zeros(N, dtype=complex)
    for m in range(N // 2):
        state[2 * m] = ((-np.tanh(r)) ** m * np.sqrt(factorial(2 * m))
                        / (2 ** m * factorial(m)) / np.sqrt(np.cosh(r)))
    return state


def fock_coupler(theta, phi):
    G = np.exp(1j * phi) * np.kron(a.T, a)
    return expm(theta * (G - G.conj().T))


def kraus(eta):
    ops = []
    for lost in range(N):
        K = np.zeros((N, N))
        for q in range(lost, N):
            K[q - lost, q] = np.sqrt(comb(q, lost) * eta ** (q - lost)
                                     * (1 - eta) ** lost)
        ops.append(K)
    return ops


r1, r2, alpha = 0.25, 0.20, 0.2 + 0.1j
first = expm(alpha * a.T - np.conj(alpha) * a) @ squeezed_fock(r1)
psi = fock_coupler(0.7, 0.4) @ np.kron(first, squeezed_fock(-r2))
rho = np.outer(psi, psi.conj()).reshape(N, N, N, N)
etas = [0.8, 0.55]
rho = sum(np.einsum('ka,abcd,lc->kbld', K, rho, K, optimize=True)
          for K in kraus(etas[0]))
rho = sum(np.einsum('kb,abcd,ld->akcl', K, rho, K, optimize=True)
          for K in kraus(etas[1]))
U2 = fock_coupler(0.5, 1.1)
rho = U2 @ rho.reshape(N * N, N * N) @ U2.conj().T
modes = [np.kron(a, identity), np.kron(identity, a)]
R = [b + b.T for b in modes] + [-1j * (b - b.T) for b in modes]
mean_fock = np.array([np.sum(rho * q.T) for q in R]).real
second = np.zeros((4, 4), dtype=complex)
for j in range(4):
    R_rho = R[j] @ rho
    for i in range(4):
        second[i, j] = np.sum(R_rho * R[i].T)
second -= np.outer(mean_fock, mean_fock)
test_layers = [coupler(2, 0, 1, 0.7, 0.4),
               np.diag(np.sqrt(etas)).astype(complex),
               coupler(2, 0, 1, 0.5, 1.1)]
V_test = np.diag(np.exp([-2 * r1, 2 * r2, 2 * r1, -2 * r2]))
V_test, _ = propagate(V_test, test_layers)
mean_test = np.array([2 * alpha.real, 0, 2 * alpha.imag, 0])
for T in test_layers:
    mean_test = real_form(T) @ mean_test
fock_error = np.max(np.abs(second - V_test - 1j * omega(2)))
mean_error = np.max(np.abs(mean_fock - mean_test))
assert fock_error < 1e-6 and mean_error < 1e-6  # finite photon cutoff

# ---- channel spectrum, for a lossy matrix and for one with forbidden gain
n = 3
for singular in ([0.9, 0.6, 0.3], [1.1, 0.6, 0.3]):
    Q1, Q2 = [np.linalg.qr(rng.normal(size=(n, n))
              + 1j * rng.normal(size=(n, n)))[0] for _ in range(2)]
    X = real_form(Q1 @ np.diag(singular) @ Q2)
    C = np.eye(2 * n) - X @ X.T + 1j * (omega(n) - X @ omega(n) @ X.T)
    expected = np.sort(np.r_[np.zeros(n), 2 * (1 - np.array(singular) ** 2)])
    assert np.allclose(np.linalg.eigvalsh(C), expected, atol=1e-12)

# ---- invariant criterion and bounds on random three-mode matrices
physical_count = 0
for _ in range(300):
    nu = np.sort(rng.uniform(0.7, 1.8, n))
    S = random_symplectic(n, 0.25)
    assert np.allclose(S @ omega(n) @ S.T, omega(n), atol=1e-9)
    V = S @ np.diag(np.r_[nu, nu]) @ S.T
    V = (V + V.T) / 2
    low = lowest(V)
    _, e = invariants(V)
    assert np.allclose(symplectic_values(V), nu, atol=1e-8)
    assert np.all(e >= 0) == (low >= 0) == (nu[0] >= 1)
    physical_count += int(low >= 0)
    if low < 0:
        lower_bound = nu[0] * (1 - nu[0]) / np.linalg.norm(V, 2)
        assert lower_bound - 1e-10 <= -low <= 1 - nu[0] + 1e-10
assert 0 < physical_count < 300

# ---- three-mode silicon circuit; rough typical device values
wavelength, temperature = 1550e-9, 300.0
loss_db_cm, output_loss_db, squeezing_db = 2.0, 1.5, 6.0
coupler_data = [(0, 1, np.pi / 4, 0.0), (1, 2, 0.6, np.pi / 3),
                (0, 1, 0.9, np.pi / 2)]
lengths_cm = np.array([[0.4, 0.3, 0.3], [0.3, 0.5, 0.3], [0.3, 0.2, 0.4]])


def chip(loss=loss_db_cm, arm_phase=0.0):
    layers = []
    for index, data in enumerate(coupler_data):
        layers.append(coupler(n, *data))
        T = np.diag(10 ** (-loss * lengths_cm[index] / 20)).astype(complex)
        if index == 0:
            T[0, 0] *= np.exp(1j * arm_phase)
        layers.append(T)
    layers.append(10 ** (-output_loss_db / 20) * np.eye(n, dtype=complex))
    return layers


s = 10 ** (-squeezing_db / 10)
V_in = np.diag([s, 1 / s, 1, 1 / s, s, 1])
layers = chip()
V_out, budget = propagate(V_in, layers)
nu_out = symplectic_values(V_out)
T_total = np.eye(n, dtype=complex)
for T in layers:
    T_total = T @ T_total
X_total = real_form(T_total)

# Normally ordered moments need no loss noise and give a separate calculation.
vx, vp = np.diag(V_in)[:n], np.diag(V_in)[n:]
M = T_total @ np.diag((vx - vp) / 4) @ T_total.T
P = T_total.conj() @ np.diag((vx + vp - 2) / 4) @ T_total.T
XP = 2 * (M.imag + P.imag)
V_moments = np.block([[np.eye(n) + 2 * (M + P).real, XP],
                      [XP.T, np.eye(n) + 2 * (P - M).real]])
moment_error = np.max(np.abs(V_out - V_moments))
assert moment_error < 1e-12
assert abs(lowest(V_out)) <= budget and abs(nu_out[0] - 1) < 1e-10

V_omitted, budget_omitted = propagate(V_in, layers, "omitted")
V_amplitude, budget_amplitude = propagate(V_in, layers, "amplitude")
assert verdict(V_omitted, budget_omitted) == "unphysical"
assert verdict(V_amplitude, budget_amplitude) == "unphysical"

# Distance to the physical set, challenged by slightly smaller perturbations.
distance = -lowest(V_omitted)
assert abs(lowest(V_omitted + distance * np.eye(2 * n))) < 1e-12
for _ in range(500):
    E = rng.normal(size=(2 * n, 2 * n))
    E = E @ E.T if rng.random() < 0.5 else E + E.T
    E *= 0.999 * distance / np.linalg.norm(E, 2)
    assert lowest(V_omitted + E) < 0
assert lowest(V_omitted + 0.999 * distance * np.eye(2 * n)) < 0

# Thermal input can hide a faulty channel from the output-state test.
thermal_photons_in = 2.0
V_hidden, budget_hidden = propagate((2 * thermal_photons_in + 1) * np.eye(2 * n),
                                    layers, "omitted")
bad_channel = np.linalg.eigvalsh(
    1j * (omega(n) - X_total @ omega(n) @ X_total.T))[0]
assert verdict(V_hidden, budget_hidden) == "physical" and bad_channel < 0

# A matrix that passes determinant, e_1 and e_3 but fails e_2.
nu_trap = np.array([0.8, 0.8, 2.0])
S = random_symplectic(n, 0.25)
V_trap = S @ np.diag(np.r_[nu_trap, nu_trap]) @ S.T
V_trap = (V_trap + V_trap.T) / 2
delta_trap, e_trap = invariants(V_trap)
assert delta_trap[2] > 1 and e_trap[0] > 0 and e_trap[2] > 0
assert e_trap[1] < 0 and lowest(V_trap) < 0
V_negative = -2 * np.eye(2 * n)
_, e_negative = invariants(V_negative)
assert np.all(e_negative > 0) and lowest(V_negative) < 0

# One-mode loss formula and decimal rounding of a strongly squeezed state.
for eta in np.linspace(0, 1, 11):
    V1 = eta * np.diag([s, 1 / s]) + (1 - eta) * np.eye(2)
    formula = np.sqrt(1 + eta * (1 - eta) * (s + 1 / s - 2))
    assert abs(symplectic_values(V1)[0] - formula) < 1e-12
half_loss_nu = symplectic_values((np.diag([s, 1 / s]) + np.eye(2)) / 2)[0]
V15 = np.diag([10 ** -1.5, 10 ** 1.5])
V15_round = np.round(V15, 2)
round_error = np.linalg.norm(V15_round - V15, 2)
round_nu = symplectic_values(V15_round)[0]
round_distance = -lowest(V15_round)
top = np.linalg.eigvalsh(V15_round + 1j * omega(1))[-1]
assert 0 < round_distance <= round_error <= 0.005
assert abs(round_distance * top - (1 - round_nu ** 2)) < 1e-12

# Single-precision propagation of a pure 15 dB state through lossless couplers.
stress_layers = [coupler(n, q % 2, q % 2 + 1, *rng.uniform(0.2, 1.3, 2))
                 for q in range(12)]
z = 10 ** -1.5
V_pure = np.diag([z, 1 / z, z, 1 / z, z, 1 / z])
V_double, _ = propagate(V_pure, stress_layers)
V_single, budget_single = propagate(V_pure, stress_layers, dtype=np.float32)
single_error = np.linalg.norm(V_single - V_double, 2)
assert single_error <= budget_single
assert abs(lowest(V_single)) <= single_error + 1e-10
single_nu = symplectic_values(V_single)[0]

# ---- neglected effects, measured along the original best quadrature
eigenvalues, directions = np.linalg.eigh(V_out)
u = directions[:, 0]


def noise_db(V):
    return 10 * np.log10((u @ V @ u).real)


base_db = noise_db(V_out)
thermal_photons = 1 / np.expm1(h * c / (wavelength * k_boltzmann * temperature))
dn_dT, drift_K = 1.8e-4, 0.01
drift_phase = (2 * np.pi / wavelength * dn_dT * drift_K
               * lengths_cm[0, 0] * 1e-2)
drift_change = max((noise_db(propagate(V_in, chip(arm_phase=sign * drift_phase))[0])
                    - base_db for sign in (-1, 1)), key=abs)
pump_W, area_m2, beta_m_W, n2_m2_W = 1e-4, 1e-13, 7e-12, 5e-18
tpa_db_cm = 10 / np.log(10) * 2 * beta_m_W * pump_W / area_m2 / 100
tpa_change = noise_db(propagate(V_in, chip(loss_db_cm + tpa_db_cm))[0]) - base_db
path_m = lengths_cm.sum(axis=0).max() * 1e-2
kerr_phase = 4 * np.pi / wavelength * n2_m2_W * pump_W / area_m2 * path_m
sideband_Hz, group_index = 1e8, 4.2
V_side = V_in.astype(complex)
for index, data in enumerate(coupler_data):
    Xc = real_form(coupler(n, *data))
    V_side = Xc @ V_side @ Xc.T
    amp = (10 ** (-loss_db_cm * lengths_cm[index] / 20)
           * np.exp(2j * np.pi * sideband_Hz * group_index
                    * lengths_cm[index] * 1e-2 / c))
    D = np.diag(np.r_[amp, amp])
    V_side = D @ V_side @ D.conj().T + np.eye(2 * n) - D @ D.conj().T
eta_out = 10 ** (-output_loss_db / 10)
V_side = eta_out * V_side + (1 - eta_out) * np.eye(2 * n)
side_change = noise_db(V_side) - base_db
excess_db = 1.0
V_impure = V_in.copy()
for index in (1, 3):
    V_impure[index, index] *= 10 ** (excess_db / 10)
impure_change = noise_db(propagate(V_impure, layers)[0]) - base_db
assert thermal_photons < 1e-10

# ---- report; covariances and eigenvalues are in vacuum-noise units
print(f"Fock test: covariance error {fock_error:.1e}, mean error {mean_error:.1e}")
print(f"random matrices: {physical_count} physical of 300")
print(f"wavelength {wavelength*1e9:.0f} nm; temperature {temperature:.0f} K")
print(f"waveguide loss {loss_db_cm:.1f} dB/cm; output loss {output_loss_db:.1f} dB")
print(f"input squeezing {squeezing_db:.1f} dB; variances {s:.5f}, {1/s:.5f}")
for index, data in enumerate(coupler_data):
    print(f"coupler {index+1}: modes {data[0]+1},{data[1]+1}; theta {data[2]:.5f} rad;",
          f"phi {data[3]:.5f} rad; next arms {lengths_cm[index]} cm")
print("power transmissions (squared singular values):",
      np.round(np.linalg.svd(T_total, compute_uv=False) ** 2, 5))
print("output covariance, order x1 x2 x3 p1 p2 p3:")
for row in V_out:
    print("  " + " ".join(f"{value:9.5f}" for value in row))
print("output symplectic eigenvalues:", np.round(nu_out, 6))
print(f"lowest V+iOmega {lowest(V_out):.2e}; error budget {budget:.2e};",
      verdict(V_out, budget))
print(f"normal-moment check, largest difference {moment_error:.1e}")
print(f"lowest variance over all combinations of output modes {eigenvalues[0]:.5f}; noise {base_db:.3f} dB")
print(f"mean photons: input {(np.trace(V_in)-2*n)/4:.5f},",
      f"output {(np.trace(V_out)-2*n)/4:.5f}")
for name, V, bound in (("noise omitted", V_omitted, budget_omitted),
                       ("amplitude used", V_amplitude, budget_amplitude)):
    print(f"fault, {name}: lowest {lowest(V):.5f};",
          f"nu_min {symplectic_values(V)[0]:.5f}; {verdict(V, bound)}")
print(f"hidden fault: thermal input {thermal_photons_in:.1f} photons/mode;",
      f"state lowest {lowest(V_hidden):.5f}; channel lowest {bad_channel:.5f}")
print("invariant trap: nu", nu_trap, "Delta", np.round(delta_trap, 5))
print("invariant trap: e", np.round(e_trap, 5), f"lowest {lowest(V_trap):.5f}")
print("negative matrix -2I: e", np.round(e_negative, 5),
      f"lowest {lowest(V_negative):.5f}")
print(f"one mode, 6 dB input, transmission 0.5: nu {half_loss_nu:.5f}")
print("15 dB variances:", np.round(np.diag(V15), 5),
      "stored:", np.diag(V15_round))
print(f"15 dB rounded: nu {round_nu:.5f}; distance {round_distance:.6f};",
      f"actual matrix error {round_error:.6f}")
print(f"single precision, 12 couplers: matrix error {single_error:.2e};",
      f"budget {budget_single:.2e}")
print(f"single precision: lowest {lowest(V_single):.2e};",
      f"nu_min-1 {single_nu-1:.2e}; {verdict(V_single, budget_single)}")
print(f"thermal photons per mode at {temperature:.0f} K: {thermal_photons:.2e}")
print(f"thermo-optic coefficient {dn_dT:.1e} /K; arm drift {drift_K:.2f} K")
print(f"temperature drift of the first arm alone: phase {drift_phase:.5f} rad; noise {drift_change:+.5f} dB")
print(f"residual pump {pump_W*1e3:.2f} mW; mode area {area_m2*1e12:.2f} um2")
print(f"TPA coefficient {beta_m_W*1e11:.2f} cm/GW; Kerr index {n2_m2_W*1e4:.1e} cm2/W")
print(f"pump-induced loss {tpa_db_cm:.2e} dB/cm; noise {tpa_change:+.2e} dB")
print(f"pump Kerr phase over {path_m*100:.1f} cm: {kerr_phase:.2e} rad")
print(f"sideband {sideband_Hz/1e6:.0f} MHz, group index {group_index:.1f}:",
      f"noise {side_change:+.5f} dB")
print(f"with no phase drift, extra input antisqueezing {excess_db:.1f} dB: noise {impure_change:+.5f} dB")
print("checks complete")
```

Printed output:

```
Fock test: covariance error 1.1e-11, mean error 1.6e-12
random matrices: 104 physical of 300
wavelength 1550 nm; temperature 300 K
waveguide loss 2.0 dB/cm; output loss 1.5 dB
input squeezing 6.0 dB; variances 0.25119, 3.98107
coupler 1: modes 1,2; theta 0.78540 rad; phi 0.00000 rad; next arms [0.4 0.3 0.3] cm
coupler 2: modes 2,3; theta 0.60000 rad; phi 1.04720 rad; next arms [0.3 0.5 0.3] cm
coupler 3: modes 1,2; theta 0.90000 rad; phi 1.57080 rad; next arms [0.3 0.2 0.4] cm
power transmissions (squared singular values): [0.46309 0.44668 0.43086]
output covariance, order x1 x2 x3 p1 p2 p3:
    1.39165  -0.15621   0.00783   0.65431   0.08682   0.34214
   -0.15621   1.45156  -0.39873  -0.08682   0.68515  -0.06344
    0.00783  -0.39873   1.15895   0.16429  -0.31359  -0.00000
    0.65431  -0.08682   0.16429   1.39165   0.15621   0.30022
    0.08682   0.68515  -0.31359   0.15621   1.45156   0.25431
    0.34214  -0.06344  -0.00000   0.30022   0.25431   1.15895
output symplectic eigenvalues: [1.       1.234068 1.25791 ]
lowest V+iOmega 1.18e-16; error budget 4.12e-13; undecided (boundary)
normal-moment check, largest difference 4.4e-16
lowest variance over all combinations of output modes 0.65779; noise -1.819 dB
mean photons: input 1.11613, output 0.50108
fault, noise omitted: lowest -0.55770; nu_min 0.42202; unphysical
fault, amplitude used: lowest -0.26070; nu_min 0.73927; unphysical
hidden fault: thermal input 2.0 photons/mode; state lowest 1.15428; channel lowest -0.56914
invariant trap: nu [0.8 0.8 2. ] Delta [5.28   5.5296 1.6384]
invariant trap: e [ 2.28   -2.0304  0.3888] lowest -0.17531
negative matrix -2I: e [ 9. 27. 27.] lowest -3.00000
one mode, 6 dB input, transmission 0.5: nu 1.24822
15 dB variances: [3.162000e-02 3.162278e+01] stored: [3.000e-02 3.162e+01]
15 dB rounded: nu 0.97396; distance 0.001624; actual matrix error 0.002777
single precision, 12 couplers: matrix error 7.99e-06; budget 3.46e-03
single precision: lowest -2.73e-06; nu_min-1 -4.33e-05; undecided (boundary)
thermal photons per mode at 300 K: 3.65e-14
thermo-optic coefficient 1.8e-04 /K; arm drift 0.01 K
temperature drift of the first arm alone: phase 0.02919 rad; noise +0.00240 dB
residual pump 0.10 mW; mode area 0.10 um2
TPA coefficient 0.70 cm/GW; Kerr index 5.0e-14 cm2/W
pump-induced loss 6.08e-04 dB/cm; noise +3.01e-04 dB
pump Kerr phase over 1.0 cm: 4.05e-04 rad
sideband 100 MHz, group index 4.2: noise +0.00024 dB
with no phase drift, extra input antisqueezing 1.0 dB: noise +0.00007 dB
checks complete
```
